# Diffusion of Total Water in Silica with Immobile Hydroxyl, part 2

Water enters silica as mobile molecules, which react with bridging oxygens of the network:

$$
\mathrm{H_2O}+\mathrm{Si{-}O{-}Si}\;\rightleftharpoons\;2\,\mathrm{SiOH}.
$$

We ask when total water diffuses with a coefficient proportional to its concentration, and how it then penetrates dry glass. Per volume, $m$ counts molecules, $H$ hydroxyls and $N$ bridging oxygens; total water is $C=m+H/2$. Flux $J$ is positive towards increasing $x$. Molecules have constant diffusivity $D_m$; hydroxyl flux was neglected so far.

**Lemma 1.** For dilute hydroxyls with independent positions, equilibrium gives $H^2=\kappa m$, with $\kappa=KN$ and $K$ dimensionless. The counting uses $S$ hydroxyl positions in a volume $V$.

**Balances (Lemma 2).** With $r$ the net number of molecules that react per volume and time,

$$
\frac{\partial m}{\partial t}=D_m\frac{\partial^2m}{\partial x^2}-r,
\qquad
\frac{\partial H}{\partial t}=2r .
$$

At local equilibrium, total water obeys

$$
\frac{\partial C}{\partial t}
=\frac{\partial}{\partial x}\left(D_{\rm eff}(C)\frac{\partial C}{\partial x}\right),
\qquad
D_{\rm eff}(C)=D_m\frac{dm}{dC}.
$$

**Lemma 3.**

$$
s=\sqrt{1+\frac{16C}{\kappa}},\qquad
H=\frac\kappa4(s-1),\qquad m=\frac{\kappa}{16}(s-1)^2 .
$$

**Theorem.**

$$
D_{\rm eff}(C)=D_m\left(1-\frac1s\right).
$$

When hydroxyl dominates, this becomes the linear law $D_{\rm eff}\simeq 8D_mC/\kappa$. By Corollary 1, the first relative correction is $-12C/\kappa$, so the linear law needs $C\ll\kappa/12$.

The illustrative example has $N=5\times10^{22}\ \mathrm{cm^{-3}}$, $K=0.2$, $D_m=1\ \mathrm{\mu m^2/s}$ and hence $\kappa=10^{22}\ \mathrm{cm^{-3}}$.

The configuration sums in the final output compare independent hydroxyls with pairs that stay bound. For $n$ molecules and $h$ independent hydroxyls, "kappa" there means the number $h^2/n$. For bound pairs, $K_p$ is the ratio of pairs to molecules, and $C=m(1+K_p)$.

### Corollary 2: consumption of bridging oxygen

Each reaction consumes one bridging oxygen and makes two hydroxyls. If ideal mass action is kept but $N$ is replaced by the remaining density, then

$$
H^2=Km\left(N-\frac H2\right).
$$

Since $H/2=C-m$, this is

$$
m=\frac{4(C-m)^2}{K(N-C+m)} .
$$

To leading order $m=4C^2/\kappa$. In the numerator this gives $(C-m)^2\simeq C^2(1-2m/C)=C^2(1-8C/\kappa)$. In the denominator $1/(N-C+m)\simeq(1+C/N)/N$, because $m/N$ is of second order in concentration. Thus

$$
m\simeq\frac{4C^2}{\kappa}\left(1-\frac{8C}{\kappa}+\frac CN\right).
$$

Differentiation multiplies the leading $C^2$ term by $2/C$ and the $C^3$ terms by $3/C$:

$$
\frac{dm}{dC}\simeq
\frac{8C}{\kappa}\left(1-\frac{12C}{\kappa}+\frac{3C}{2N}\right).
$$

Depletion raises the coefficient, since fewer reaction partners leave more water in molecular form. In the example the ratio of the two corrections is $(3/2N)/(12/\kappa)=K/8=0.025$, so depletion is minor. Other corrections of order $C/N$, such as the exclusion of hydroxyls from positions already occupied, are left out here. They need not be smaller. In the counting of Lemma 1, exclusion replaces $H$ by $H/(1-H/\sigma)$ with $\sigma=S/V$ and adds $6C/\sigma$ inside the bracket, four times the depletion term if $\sigma=N$. A numerical solution at $K=100$, where depletion matters more, gave $1.380$ for the coefficient of $C/N$. The formula gives $1.5-12/100=1.380$.

### Corollary 3: the lower limit

Let the hydroxyls have a small diffusivity $D_H$. They carry half a molecule of water each, so the flux of total water is

$$
J=-D_m\frac{\partial m}{\partial x}
-\frac{D_H}{2}\frac{\partial H}{\partial x}.
$$

At local equilibrium $dm/dC=1-1/s$ and $\tfrac12\,dH/dC=1/s$. Therefore

$$
D_{\rm eff}=D_m\left(1-\frac1s\right)+\frac{D_H}{s}.
$$

At low water content $s\to1$, and the coefficient approaches the constant $D_H$ instead of zero. The two contributions are equal, to leading order, at $C=\kappa D_H/(8D_m)$. Proportionality thus needs the window

$$
\frac{\kappa D_H}{8D_m}\ll C\ll\frac{\kappa}{12}.
$$

Dominance of hydroxyl is therefore not sufficient by itself: the molecular minority must also carry most of the flux. If $D_H$ is too large, the window closes.

With $D_H=10^{-5}\ \mathrm{\mu m^2/s}$, the lower crossover is $10^{22}\times10^{-5}/8=1.25\times10^{16}\ \mathrm{cm^{-3}}$. At $C=10^{16}\ \mathrm{cm^{-3}}$ the coefficient is $1.8\times10^{-5}\ \mathrm{\mu m^2/s}$, more than twice the linear value of $0.8\times10^{-5}\ \mathrm{\mu m^2/s}$.

The same $D_H$ shows how independence and a negligible hydroxyl flux can coexist. At $C=2\times10^{19}\ \mathrm{cm^{-3}}$, $H=3.97\times10^{19}\ \mathrm{cm^{-3}}$. The typical spacing $H^{-1/3}$ is about $0.003\ \mathrm{\mu m}$, and a hydroxyl covers it in a time of order $(0.003)^2/10^{-5}\simeq1\ \mathrm s$. Over $3600\ \mathrm s$ the diffusion length set by $D_H$ is $\sqrt{10^{-5}\times3600}\simeq0.19\ \mathrm{\mu m}$, which is small compared with the water profile found below. This is an order-of-magnitude estimate. The mixing time grows as $H^{-2/3}$, so a drier glass needs a longer exposure before its hydroxyls have moved across the spacing between them.

### Lemma 4: when local equilibrium holds

Take the rate law $r=k_fm-k_bH^2$. It vanishes at equilibrium if $k_f/k_b=\kappa$. The following result treats small disturbances with the hydroxyl flux neglected, $D_H=0$ in the balances. The term $k_bH^2$ still requires hydroxyls to meet. If they meet by diffusion, $k_b$ cannot exceed about $4\pi RD_H$ for a reaction distance $R$. With $R=0.3\ \mathrm{nm}$ and $D_H=10^{-5}\ \mathrm{\mu m^2/s}$ this is $4\times10^{-20}\ \mathrm{cm^3/s}$, above the $k_b=10^{-20}\ \mathrm{cm^3/s}$ of the example. A much smaller $D_H$ would force smaller $k_b$ and $k_f$.

**Lemma 4.** A sinusoidal disturbance of wavenumber $q$ about a uniform equilibrium has a slow decay rate

$$
\lambda\simeq
\frac{D_{\rm eff}\,q^2}{1+D_mq^2/(k_fs)}
$$

in the hydroxyl-dominated regime. As $q\to0$, $\lambda/q^2\to D_{\rm eff}$ for any fixed $C>0$.

**Proof.** Let $a$ and $b$ be the amplitudes of the disturbances in $m$ and $H$. The change in the reaction rate is $k_fa-2k_bHb$, where the factor of two comes from differentiating $H^2$. The species balances become

$$
\dot a=-(D_mq^2+k_f)a+2k_bHb,
\qquad
\dot b=2k_fa-4k_bHb .
$$

For decay as $e^{-\lambda t}$, the rate satisfies $\lambda^2-P\lambda+Q=0$. Here $P$ is the sum of the two loss rates, and $Q$ is the determinant of the matrix of coefficients:

$$
P=D_mq^2+k_f+4k_bH,
$$

$$
Q=(D_mq^2+k_f)4k_bH-4k_fk_bH=4k_bH\,D_mq^2 .
$$

By Lemma 3, $4k_bH=4k_fH/\kappa=k_f(s-1)$. Consequently

$$
P=D_mq^2+k_fs,\qquad Q=k_f(s-1)D_mq^2 .
$$

The smaller root is

$$
\lambda=\frac{2Q}{P+\sqrt{P^2-4Q}}
=\frac QP\left(1+\frac Q{P^2}+\cdots\right).
$$

The leading factor is

$$
\frac QP=\frac{k_f(s-1)D_mq^2}{k_fs+D_mq^2}
=\frac{D_m(1-1/s)q^2}{1+D_mq^2/(k_fs)} ,
$$

as stated. To bound the correction, put $y=D_mq^2/(k_fs)$. Then

$$
\frac Q{P^2}=\left(1-\frac1s\right)\frac{y}{(1+y)^2}
\le\frac14\left(1-\frac1s\right).
$$

This is small when hydroxyl dominates, because $s$ is then close to one. As $q\to0$, $y$ and hence $Q/P^2$ vanish for any $C$, which gives the second claim. $\square$

In the hydroxyl-dominated regime, the condition is that the profile vary over lengths much greater than

$$
\ell=\sqrt{\frac{D_m}{k_f}} ,
$$

the distance a molecule diffuses in its mean time before reaction. For $k_f=100\ \mathrm{s^{-1}}$, $\ell=0.1\ \mathrm{\mu m}$. On shorter scales the reaction cannot keep pace, and the decay is slower than local equilibrium predicts. At $D_mq^2=k_fs$ and $C=2\times10^{19}\ \mathrm{cm^{-3}}$, the leading formula gives half the local-equilibrium rate. The eigenvalue of the two equations gives a ratio of $0.502$. Relative to one half, the excess is about $0.4\%$, in agreement with the correction $Q/P^2=\tfrac14(1-1/s)=0.0039$.

### Proposition: water entering dry glass

Let initially dry glass fill $x>0$, and hold total water at $C_s$ at its surface from $t=0$. Use the linear law throughout, and define

$$
D_s=\frac{8D_mC_s}{\kappa},\qquad
u=\frac C{C_s},\qquad
\eta=\frac{x}{\sqrt{D_st}} .
$$

**Proposition.** The profile $u(\eta)$ satisfies

$$
(uu')'+\frac\eta2u'=0,\qquad u(0)=1,
$$

up to a sharp front at $\eta_f=1.616$, beyond which $u=0$. The water taken up per surface area is

$$
\mathcal M=A\,C_s\sqrt{D_st},\qquad A=-2u'(0)=0.8875 .
$$

The two constants come from numerical integration. The equation, the front condition and the expression for $A$ are derived as follows.

**Derivation.** Since $D_{\rm eff}=D_su$, the diffusion equation is $u_t=D_s(uu_x)_x$. At fixed $x$, $\partial\eta/\partial t=-\eta/(2t)$, so the left side is $-\eta u'/(2t)$. Each derivative in $x$ brings a factor $1/\sqrt{D_st}$, so the right side is $(uu')'/t$. Multiplication by $t$ gives the profile equation.

To start the integration at the front, put $z=\eta/\eta_f$ and $u=\eta_f^2v(z)$. Both terms then acquire the common factor $\eta_f^2$, and

$$
(vv')'+\frac z2v'=0,\qquad v(1)=0 .
$$

With $y=1-z$, each derivative changes sign:

$$
\frac{d}{dy}\left(v\frac{dv}{dy}\right)=\frac{1-y}{2}\,\frac{dv}{dy}.
$$

Insert $v=\alpha y+\beta y^2+\cdots$. Through first order in $y$, the left side is $\alpha^2+6\alpha\beta y$ and the right side is $\alpha/2+(\beta-\alpha/2)y$. The constant terms give $\alpha=1/2$ for a front with nonzero slope. The next terms give $3\beta=\beta-1/4$, so $\beta=-1/8$. Hence

$$
v=\frac y2-\frac{y^2}8+\cdots .
$$

Integration from this expansion to $z=0$ yields $v(0)$. The surface condition $1=\eta_f^2v(0)$ then fixes $\eta_f=1/\sqrt{v(0)}=1.616$. The two displayed terms alone would give $v(0)\simeq3/8$ and $\eta_f\simeq1.63$.

For the uptake, integrate the profile equation from the surface to the front, treating the second term by parts:

$$
\bigl[uu'\bigr]_0^{\eta_f}
+\frac12\bigl[\eta u\bigr]_0^{\eta_f}
-\frac12\int_0^{\eta_f}u\,d\eta=0 .
$$

At the front $u=0$ and $u'$ is finite; at the surface $u=1$ and $\eta=0$. The first bracket is therefore $-u'(0)$ and the second vanishes. This leaves $A=\int_0^{\eta_f}u\,d\eta=-2u'(0)$. Multiplication by $C_s\sqrt{D_st}$ restores the units. $\square$

The front is sharp because the coefficient vanishes in proportion to $C$. Its slope also gives the right speed. Near the front the flux divided by the concentration is $-D_su_x$. From $v\simeq y/2$, $u'=-\eta_f/2$ there, so the speed is $(\eta_f/2)\sqrt{D_s/t}$. This equals the time derivative of $\eta_f\sqrt{D_st}$.

Residual hydroxyl motion smooths the front, since the linear law then does not hold down to $C=0$. Finite reaction rates also smooth it, since local equilibrium cannot follow a kink sharper than $\ell$. The main part of the profile is little affected when $C_s$ lies well inside the window of Corollary 3 and the penetration depth is much greater than $\ell$.

Because $D_s$ is itself proportional to $C_s$,

$$
\mathcal M=A\sqrt{\frac{8D_mt}{\kappa}}\;C_s^{3/2}.
$$

Uptake still grows as the square root of time. That time dependence alone does not establish a constant diffusivity; the shape of the profile and the dependence on $C_s$ distinguish the two cases.

### Worked example: one hour of exposure

Take $C_s=2\times10^{19}\ \mathrm{cm^{-3}}$ and $t=3600\ \mathrm s$. Then

$$
D_s=\frac{8\times1\times2\times10^{19}}{10^{22}}
=0.016\ \mathrm{\mu m^2/s},
$$

$$
\sqrt{D_st}=\sqrt{0.016\times3600}=7.59\ \mathrm{\mu m}.
$$

In centimetre units, $D_s=1.6\times10^{-10}\ \mathrm{cm^2/s}$. The front lies at $1.616\times7.59=12.3\ \mathrm{\mu m}$. With the diffusion length written as $7.59\times10^{-4}\ \mathrm{cm}$, the uptake is

$$
\mathcal M=0.8875\times2\times10^{19}\times7.59\times10^{-4}
=1.35\times10^{16}\ \mathrm{cm^{-2}}.
$$

These results were tested against a simulation of the separate balances for $m$ and $H$, with the finite rates and the small $D_H$ given above. The simulation does not use $D_{\rm eff}$. It gives an uptake of $1.336\times10^{16}\ \mathrm{cm^{-2}}$, lower than the similarity result by $0.8\%$ of the latter. Total water falls to half its surface value at $6.95\ \mathrm{\mu m}$, compared with $7.02\ \mathrm{\mu m}$ from the similarity profile.

The sign and size of the uptake difference can be estimated. At the surface the full speciation gives $m=1.575\times10^{17}\ \mathrm{cm^{-3}}$, while $4C_s^2/\kappa=1.60\times10^{17}\ \mathrm{cm^{-3}}$. The molecular concentration that drives the flux is thus $1.6\%$ lower. For a profile of fixed shape and depth $X$, $\mathcal M\propto X$ and $d\mathcal M/dt\propto m_s/X$, where $m_s$ is the surface value of $m$. Hence $\mathcal M\propto\sqrt{m_s}$, which suggests a reduction of $0.8\%$. The fixed shape is an approximation, so this is an estimate and not a proof. The close match is partly a cancellation. At local equilibrium the full coefficient $D_m(1-1/s)$ lowers the uptake by $0.86\%$, and the small $D_H$ restores about $0.05\%$.

When $C_s$ is reduced by a factor of four, the simulated uptake falls to $1.683\times10^{15}\ \mathrm{cm^{-2}}$, by a factor of $7.94$. The limiting law gives $4^{3/2}=8$. The corresponding exponent is $1.494$, close to $3/2$. The full numerical output follows the text.

## Computed values

```
Bridging-oxygen density N = 5.00e+22 cm^-3; K = 0.20
kappa = 1.000e+22 cm^-3
D_m = 1.00 um^2/s; D_H = 1.0e-05 um^2/s
k_f = 100.0 s^-1; k_b = 1.00e-20 cm^3/s
Trapping length sqrt(D_m/k_f) = 0.100 um
Lower crossover C = 1.250e+16 cm^-3
Upper scale kappa/12 = 8.333e+20 cm^-3
Configuration sums: dm/dC, dimensionless
Independent: kappa = 1.0e+05; bound: K_p = 9.0
total molecules | independent | formula | bound pairs
  250 | 0.01940 | 0.01942 | 0.10000
 1000 | 0.07151 | 0.07152 | 0.10000
C, H, m in cm^-3; D values in um^2/s
C | H | m | D immobile OH | D with D_H | linear law
1.0e+16 | 2.000e+16 | 4.000e+10 | 8.000e-06 | 1.800e-05 | 8.000e-06
1.0e+18 | 1.999e+18 | 3.997e+14 | 7.990e-04 | 8.090e-04 | 8.000e-04
2.0e+19 | 3.969e+19 | 1.575e+17 | 1.563e-02 | 1.564e-02 | 1.600e-02
1.0e+20 | 1.926e+20 | 3.709e+18 | 7.152e-02 | 7.153e-02 | 8.000e-02
1.0e+21 | 1.531e+21 | 2.344e+20 | 3.798e-01 | 3.798e-01 | 8.000e-01
1.0e+22 | 7.808e+21 | 6.096e+21 | 7.575e-01 | 7.575e-01 | 8.000e+00
Correction coefficient of C/kappa = -11.984
Depletion test K = 100.0; C/N = 1.0e-04
Coefficient of C/N: numerical 1.3802, formula 1.3800
Decay-rate ratio at D_m q^2 = k_f s: 0.5020
Surface total water C_s = 2.00e+19 cm^-3
Exposure time = 3600 s
D_s = 0.0160 um^2/s = 1.600e-10 cm^2/s
Diffusion length sqrt(D_s t) = 7.589 um
Similarity front eta_f = 1.6161
Front depth = 12.266 um
Uptake coefficient A = 0.8875
Depth in um | simulated C/C_s | similarity C/C_s
3.0 | 0.8061 | 0.8088
6.0 | 0.5793 | 0.5845
9.0 | 0.3181 | 0.3249
Half-value depth: simulated 6.955 um, similarity 7.023 um
C/C_s at 1.1 front depths = 2.48e-08
Simulated uptake = 1.3362e+16 cm^-2
Similarity uptake = 1.3471e+16 cm^-2
Uptake difference = -0.81 percent
Uptake at C_s/4 = 1.6834e+15 cm^-2
Uptake exponent in C_s = 1.4943
```
